# The resistivity at which phonons carry one tenth of a metal's heat: a program that tests the result

```python
"""Resistivity at which phonons carry a chosen share of a metal's heat.

Result under test:
    rho_s = s/(1-s) * L0*T/k_L,   L0 = (pi^2/3)*(k_B/e)^2
s    phonon share of the total heat current (no net electric current)
k_L  lattice thermal conductivity, T temperature, L0 Sommerfeld Lorenz number
The electrons are degenerate and scatter elastically; electrons and phonons
share one temperature gradient. SI units inside, engineering units in print.
"""
import numpy as np
from scipy.constants import k as k_B, e, hbar, m_e, pi, zero_Celsius
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

T = 300.0
k_lattice = 5.0
share = 0.10
TO_MICROOHM_CM = 1e8          # ohm m -> microohm cm

L0 = pi**2 / 3 * (k_B / e)**2


def threshold(s, lattice, temperature, lorenz=L0):
    return s / (1 - s) * lorenz * temperature / lattice


def phonon_share(rho, lattice=k_lattice, temperature=T):
    return lattice / (lattice + L0 * temperature / rho)


rho_s = threshold(share, k_lattice, T)
k_electron = L0 * T / rho_s

# Thermal window: x = (E - mu)/(k_B T), weight = -df/dx
x = np.linspace(-45, 45, 18001)
dx = x[1] - x[0]
weight = expit(x) * expit(-x)
window_integral = np.sum(x**2 * weight) * dx
assert abs(window_integral - pi**2 / 3) < 1e-9


def free_electron_metal(mu_eV, path):
    """Conductivity and zero-current electronic heat conductivity."""
    energy = mu_eV * e + x * k_B * T
    assert energy.min() > 0
    density = (2 * m_e / hbar**2)**1.5 * np.sqrt(energy) / (2 * pi**2)
    speed = np.sqrt(2 * energy / m_e)
    sigma_E = e**2 * density * speed * path / 3
    m0, m1, m2 = [np.sum(sigma_E * x**p * weight) * dx for p in range(3)]
    return m0, (k_B / e)**2 * T * (m2 - m1**2 / m0)


# Vary the mean free path until phonons carry the wanted share
found = {}
for mu_eV in (4.0, 7.0):
    def excess(path):
        heat = free_electron_metal(mu_eV, path)[1]
        return k_lattice / (k_lattice + heat) - share
    path = brentq(excess, 1e-10, 1e-6, xtol=1e-20, rtol=1e-12)
    sigma, heat = free_electron_metal(mu_eV, path)
    correction = pi**2 / 3 * (k_B * T / (mu_eV * e))**2
    # the leading formula omits only the small degeneracy correction
    assert abs(1 / sigma / rho_s - 1) < 3e-4
    assert abs(1 / sigma / (rho_s * (1 - correction)) - 1) < 1e-7
    k_fermi = np.sqrt(2 * m_e * mu_eV * e) / hbar
    found[mu_eV] = (path, 1 / sigma, correction, k_fermi * path)
assert found[4.0][0] > 1.5 * found[7.0][0]   # paths differ, rho does not

# A nondegenerate gas (mu = -8 k_B T, sigma(E) ~ E) must break the law
eta = -8.0
gas = [quad(lambda u: u * (u - eta)**p * expit(u - eta) * expit(eta - u),
            0, 60, epsabs=1e-14, epsrel=1e-10)[0] for p in range(3)]
gas_lorenz = gas[2] / gas[0] - (gas[1] / gas[0])**2
gas_ratio = gas_lorenz / (pi**2 / 3)
assert abs(gas_lorenz - 2) < 2e-3 and gas_ratio < 0.7

# Inelastic scattering by phonons of one energy, direction randomized
phonon_meV = 25.0
w = phonon_meV * 1e-3 * e / (k_B * T)


def inelastic_rate(y, quantum):
    n = 1 / np.expm1(quantum)
    return 2 * n + 1 + expit(-(y + quantum)) - expit(-(y - quantum))


def collision(f, y, quantum):
    """Full gain minus loss for occupation f at y, others in equilibrium."""
    n = 1 / np.expm1(quantum)
    up, down = expit(-(y + quantum)), expit(-(y - quantum))
    loss = f * (n * (1 - up) + (n + 1) * (1 - down))
    gain = (1 - f) * ((n + 1) * up + n * down)
    return gain - loss


y_test = np.linspace(-6, 6, 25)
f_eq = expit(-y_test)
step = 1e-4
slope = (collision(f_eq + step, y_test, w)
         - collision(f_eq - step, y_test, w)) / (2 * step)
assert np.max(np.abs(collision(f_eq, y_test, w))) < 1e-12
assert np.max(np.abs(slope + inelastic_rate(y_test, w))) < 1e-9


def lorenz_ratio(phonon_part, quantum):
    rate = inelastic_rate(x, quantum)
    rate = rate * np.sum(weight / rate) * dx     # phonons alone: rho = 1
    tau = 1 / ((1 - phonon_part) + phonon_part * rate)
    return np.sum(x**2 * tau * weight) / np.sum(tau * weight) / (pi**2 / 3)


mixed_part = 0.30
ratio_mixed = lorenz_ratio(mixed_part, w)
ratio_full = lorenz_ratio(1.0, w)
assert abs(lorenz_ratio(1.0, 0.01) - 1) < 1e-3   # soft phonons: elastic limit
assert ratio_full < ratio_mixed < 1

# Two-temperature line: heat enters and leaves through electrons only
G = 1e17                       # electron-phonon coupling, W/(m^3 K)
cells, h = 400, 0.5e-9
matrix = np.zeros((2 * cells, 2 * cells))
source = np.zeros(2 * cells)
for offset, conductivity in ((0, k_electron), (cells, k_lattice)):
    for i in range(cells - 1):
        a, b = offset + i, offset + i + 1
        matrix[a, a] += conductivity
        matrix[b, b] += conductivity
        matrix[a, b] -= conductivity
        matrix[b, a] -= conductivity
for i in range(cells):
    a, b = i, cells + i
    matrix[a, a] += G * h**2
    matrix[b, b] += G * h**2
    matrix[a, b] -= G * h**2
    matrix[b, a] -= G * h**2
matrix[cells - 1, cells - 1] += 2 * k_electron   # cold bath at far end
source[0] = 1.0                                # total heat current times h
temperature = np.linalg.solve(matrix, source)
lattice_T = temperature[cells:]
local_share = k_lattice * (lattice_T[:-1] - lattice_T[1:])
line_length = cells * h
position = np.arange(1, cells) * h
recovery = np.sqrt(k_electron * k_lattice / (G * (k_electron + k_lattice)))
predicted = share * (1 - np.cosh((position - line_length / 2) / recovery)
                     / np.cosh(line_length / 2 / recovery))
middle_share = local_share[cells // 2 - 1]
assert abs(middle_share - share) < 1e-5
assert np.max(np.abs(local_share - predicted)) < 1e-3 * share

# Other effects and readings
rho_other_reading = L0 * T / (10 * k_lattice)
T_hot = zero_Celsius + 100.0
k_hot = k_lattice * T / T_hot
rho_hot_fixed = threshold(share, k_lattice, T_hot)
rho_hot = threshold(share, k_hot, T_hot)
phonon_path, width = 5e-9, 20e-9
k_narrow = k_lattice / (1 + phonon_path / width)
rho_narrow = threshold(share, k_narrow, T)
rho_equal = threshold(0.5, k_lattice, T)

U = TO_MICROOHM_CM
print(f"Temperature: {T:.0f} K")
print(f"Lattice conductivity: {k_lattice:.1f} W/mK")
print(f"Wanted phonon share: {share:.2f}")
print(f"k_B/e: {k_B/e*1e6:.3f} uV/K")
print(f"Window integral by quadrature: {window_integral:.6f}")
print(f"Lorenz number L0: {L0:.4e} W ohm/K^2")
print(f"L0*T: {L0*T:.4e} W ohm/K")
print(f"Electronic conductivity needed: {k_electron:.2f} W/mK")
print(f"Total conductivity: {k_electron+k_lattice:.2f} W/mK")
print(f"RESULT resistivity: {rho_s*U:.2f} microohm cm")
print(f"Same in SI: {rho_s:.3e} ohm m")
print(f"If 1/10 of electrons' heat: {rho_other_reading*U:.2f} microohm cm")
print(f"Equal shares at: {rho_equal*U:.1f} microohm cm")
for value in (2, 5, 10, 20, 30, 50):
    print(f"Phonon share at {value} microohm cm: "
          f"{100*phonon_share(value/U):.2f} %")
print("Free-electron metal tuned to the wanted share:")
for mu_eV, (path, rho, correction, kfl) in found.items():
    print(f" mu {mu_eV:.0f} eV: mean free path {path*1e9:.2f} nm")
    print(f" mu {mu_eV:.0f} eV: resistivity {rho*U:.3f} microohm cm")
    print(f" mu {mu_eV:.0f} eV: degeneracy correction {correction:.1e}")
    print(f" mu {mu_eV:.0f} eV: k_F times path {kfl:.0f}")
print(f"Nondegenerate gas, L/L0: {gas_ratio:.3f}")
print(f"Phonon energy for inelastic test: {phonon_meV:.0f} meV")
print(f"Phonon energy over k_B T: {w:.3f}")
print(f"Phonon part of scattering, mixed case: {mixed_part:.2f}")
print(f"L/L0, mixed case: {ratio_mixed:.3f}")
print(f"L/L0, phonons alone: {ratio_full:.3f}")
print(f"Resistivity, mixed case: {rho_s*ratio_mixed*U:.2f} microohm cm")
print(f"Resistivity, phonons alone: {rho_s*ratio_full*U:.2f} microohm cm")
print(f"Electron-phonon coupling: {G:.0e} W/m^3K")
print(f"Length of two-temperature line: {line_length*1e9:.0f} nm")
print(f"Recovery length: {recovery*1e9:.2f} nm")
print(f"Within 1 % of full share after: {recovery*np.log(100)*1e9:.0f} nm")
print(f"Phonon share at middle of line: {middle_share:.5f}")
print(f"Hot chip temperature: {T_hot:.2f} K")
print(f"Hot, k_L unchanged: {rho_hot_fixed*U:.2f} microohm cm")
print(f"Hot, k_L as 1/T: {k_hot:.2f} W/mK")
print(f"Hot, resistivity with that k_L: {rho_hot*U:.2f} microohm cm")
print(f"Phonon path and line width: {phonon_path*1e9:.0f}, "
      f"{width*1e9:.0f} nm")
print(f"k_L if 5 W/mK were bulk: {k_narrow:.2f} W/mK")
print(f"Resistivity with that k_L: {rho_narrow*U:.2f} microohm cm")
print("every check passed")
```

Output:

```
Temperature: 300 K
Lattice conductivity: 5.0 W/mK
Wanted phonon share: 0.10
k_B/e: 86.173 uV/K
Window integral by quadrature: 3.289868
Lorenz number L0: 2.4430e-08 W ohm/K^2
L0*T: 7.3290e-06 W ohm/K
Electronic conductivity needed: 45.00 W/mK
Total conductivity: 50.00 W/mK
RESULT resistivity: 16.29 microohm cm
Same in SI: 1.629e-07 ohm m
If 1/10 of electrons' heat: 14.66 microohm cm
Equal shares at: 146.6 microohm cm
Phonon share at 2 microohm cm: 1.35 %
Phonon share at 5 microohm cm: 3.30 %
Phonon share at 10 microohm cm: 6.39 %
Phonon share at 20 microohm cm: 12.01 %
Phonon share at 30 microohm cm: 16.99 %
Phonon share at 50 microohm cm: 25.43 %
Free-electron metal tuned to the wanted share:
 mu 4 eV: mean free path 7.11 nm
 mu 4 eV: resistivity 16.284 microohm cm
 mu 4 eV: degeneracy correction 1.4e-04
 mu 4 eV: k_F times path 73
 mu 7 eV: mean free path 4.07 nm
 mu 7 eV: resistivity 16.286 microohm cm
 mu 7 eV: degeneracy correction 4.5e-05
 mu 7 eV: k_F times path 55
Nondegenerate gas, L/L0: 0.608
Phonon energy for inelastic test: 25 meV
Phonon energy over k_B T: 0.967
Phonon part of scattering, mixed case: 0.30
L/L0, mixed case: 0.972
L/L0, phonons alone: 0.912
Resistivity, mixed case: 15.83 microohm cm
Resistivity, phonons alone: 14.86 microohm cm
Electron-phonon coupling: 1e+17 W/m^3K
Length of two-temperature line: 200 nm
Recovery length: 6.71 nm
Within 1 % of full share after: 31 nm
Phonon share at middle of line: 0.10000
Hot chip temperature: 373.15 K
Hot, k_L unchanged: 20.26 microohm cm
Hot, k_L as 1/T: 4.02 W/mK
Hot, resistivity with that k_L: 25.20 microohm cm
Phonon path and line width: 5, 20 nm
k_L if 5 W/mK were bulk: 4.00 W/mK
Resistivity with that k_L: 20.36 microohm cm
every check passed
```
